# The open-circuit voltage of an oxygen concentration cell: a program that tests the result

```python
# Result under test: open-circuit voltage of a purely ionic oxygen cell,
#   E = (R T / 4 F) ln(p_high / p_low), about 0.96 V for 0.21 and 1e-20 atm, 1000 K.
# R gas constant, F Faraday constant, T temperature, p oxygen pressure in atm.
# With electronic conduction: E = (1/4F) * integral of t_ion d(mu_O2),
# where t_ion is the ionic share of the conductivity and mu_O2 is per mole.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

R, kB, h = const.R, const.k, const.h
e = const.e
F = const.e * const.N_A
T = 1000.0
p_high, p_low = 0.21, 1e-20
slope = R * T / (4 * F)
log_ratio = np.log(p_high / p_low)
E_ionic = slope * log_ratio

# --- Chemical potential from the free energy of N indistinguishable molecules
mp.mp.dps = 70
volume = mp.mpf(10) ** 6                      # m^3, large so that N is large
mass = 2 * 15.999 * const.atomic_mass         # O2 molecule, kg
wavelength = h / np.sqrt(2 * np.pi * mass * kB * T)


def free_energy(number):
    """Translational Helmholtz energy in J; internal part cancels between sides."""
    states = volume / mp.mpf(wavelength) ** 3
    return -kB * T * (number * mp.log(states) - mp.loggamma(number + 1))


def mu_per_molecule(p_atm):
    number = mp.mpf(p_atm) * const.atm * volume / (kB * T)
    return free_energy(number + 1) - free_energy(number)


E_statistical = float((mu_per_molecule(p_high) - mu_per_molecule(p_low)) / (4 * e))
assert abs(E_statistical - E_ionic) < 1e-8
assert round(E_ionic, 2) == 0.96

# --- Coupled transport across a membrane of unit thickness, ionic conductivity 1.
# v, w: electron and ion electrochemical potentials as voltages in units of RT/F.
# Local equilibrium: v - w = ln(p^(1/4)).  Total current is zero.
d_high, d_low = np.log(p_high) / 4, np.log(p_low) / 4


def electronic_ratio(d, n_one, p_one):
    """sigma_e/sigma_ion; n_one and p_one are electron and hole parts at 1 atm."""
    return n_one * np.exp(-d) + p_one * np.exp(d)


def solve_membrane(n_one, p_one):
    """Shoot for the internal current k; return voltage and loss in volts."""
    def rates(x, y, k):
        ratio = electronic_ratio(y[0] - y[1], n_one, p_one)
        return [-k / ratio, k]                # electron current cancels ion current

    def final_state(log_k):
        with np.errstate(all="ignore"):
            run = solve_ivp(rates, (0, 1), [d_high, 0.0], method="Radau",
                            args=(np.exp(log_k),), rtol=1e-6, atol=1e-8)
        assert run.success
        return run.y[:, -1]

    def mismatch(log_k):
        v, w = final_state(log_k)
        return v - w - d_low

    log_k = brentq(mismatch, np.log(1e-7), np.log(5.0), xtol=1e-7)
    v, w = final_state(log_k)
    return (d_high - v) * R * T / F, w * R * T / F


# Model mixed conductor: electrons equal ions in conductivity at p_half
p_half = 1e-18
E_mixed = R * T / F * np.log((p_high**0.25 + p_half**0.25)
                             / (p_low**0.25 + p_half**0.25))
E_mixed_transport, _ = solve_membrane(p_half**0.25, 0.0)
assert abs(E_mixed - E_mixed_transport) < 2e-5
assert E_ionic - E_mixed > 0.05

# Zirconia-like electrolyte, rough conductivities in S/cm at 1000 K
sigma_ion, sigma_hole_1atm, sigma_electron_1atm = 0.02, 1e-6, 4e-13
n_one, p_one = sigma_electron_1atm / sigma_ion, sigma_hole_1atm / sigma_ion


def electronic_share(d):
    ratio = electronic_ratio(d, n_one, p_one)
    return ratio / (1 + ratio)


loss_leak = R * T / F * quad(electronic_share, d_low, d_high,
                             epsabs=1e-14, epsrel=1e-9, limit=200)[0]
E_zirconia_transport, loss_transport = solve_membrane(n_one, p_one)
assert abs(loss_transport / loss_leak - 1) < 2e-3
assert abs(E_zirconia_transport - E_ionic) < 2e-5

# --- Hydrogen-steam buffer that holds the low oxygen pressure
dG_steam = -193e3                            # J/mol, rough, H2 + 1/2 O2 -> H2O
K = np.exp(-dG_steam / (R * T))
steam_ratio = K * np.sqrt(p_low)
burnt = 0.01                                 # share of hydrogen burnt by a leak
new_ratio = (steam_ratio + burnt) / (1 - burnt)
shift_burn = R * T / (2 * F) * np.log(new_ratio / steam_ratio)
hydrogen = 1 / (1 + steam_ratio)             # atm, with H2 + H2O = 1 atm


def oxygen_pressure(oxygen_atoms):
    """Oxygen pressure from the oxygen atoms in H2O and O2 only, all in atm."""
    def excess(log_p):
        root = K * np.exp(log_p / 2)
        return root / (1 + root) + 2 * np.exp(log_p) - oxygen_atoms
    return np.exp(brentq(excess, np.log(1e-26), np.log(1e-10), xtol=1e-12))


atoms_before = 1 - hydrogen + 2 * p_low
p_before = oxygen_pressure(atoms_before)
p_after = oxygen_pressure(atoms_before + burnt * hydrogen)
assert abs(p_before / p_low - 1) < 1e-8
assert abs(slope * np.log(p_after / p_before) - shift_burn) < 1e-8

# --- Other neglected effects
virial = 1.5e-5                              # m^3/mol, rough, O2 at 1000 K
shift_gas = virial * (p_high - p_low) * const.atm / (4 * F)
shift_common_T = R * 1.0 / (4 * F) * log_ratio
thermal_voltage = 0.5e-3                     # V/K, rough, air electrode alone off
shift_difference_T = thermal_voltage * 1.0
total_shift = (loss_leak + shift_gas + shift_common_T
               + shift_difference_T + shift_burn)
assert round(E_ionic - total_shift, 2) == 0.96
assert round(E_ionic + total_shift, 2) == 0.96
density = p_low * const.atm / (kB * T) * 1e-6

print(f"Temperature: {T:.0f} K")
print(f"High oxygen pressure: {p_high:.2f} atm")
print(f"Low oxygen pressure: {p_low:.0e} atm")
print(f"Gas constant R: {R:.5f} J/(mol K)")
print(f"Faraday constant F: {F:.2f} C/mol")
print(f"RT/4F: {slope*1e3:.4f} mV")
print(f"Pressure ratio: {p_high/p_low:.2e} (no unit)")
print(f"ln 2.1: {np.log(2.1):.4f} (no unit)")
print(f"19 ln 10: {19*np.log(10):.4f} (no unit)")
print(f"ln of pressure ratio: {log_ratio:.4f} (no unit)")
print(f"Ionic cell voltage: {E_ionic:.4f} V")
print(f"Same from many-particle free energy: {E_statistical:.4f} V")
print(f"Free-energy difference per mole O2: {4*F*E_ionic/1e3:.1f} kJ/mol")
print(f"Voltage per decade of pressure: {slope*np.log(10)*1e3:.2f} mV")
print(f"Ideal-gas density at low pressure: {density:.3f} molecules/cm3")
print(f"Steam reaction free energy (rough input): {dG_steam/1e3:.0f} kJ/mol")
print(f"Steam-to-hydrogen ratio of the buffer: {steam_ratio:.2f} (no unit)")
print(f"Mixed conductor, p_half (model input): {p_half:.0e} atm")
print(f"Mixed conductor voltage, closed form: {E_mixed:.4f} V")
print(f"Mixed conductor voltage, transport: {E_mixed_transport:.4f} V")
print(f"Mixed conductor loss: {(E_ionic-E_mixed)*1e3:.1f} mV")
print(f"Zirconia ionic conductivity (rough input): {sigma_ion:.2f} S/cm")
print(f"Hole conductivity at 1 atm (rough input): {sigma_hole_1atm:.0e} S/cm")
print(f"Electron conductivity at 1 atm (rough input): "
      f"{sigma_electron_1atm:.0e} S/cm")
print(f"Hole conductivity at high p: {sigma_hole_1atm*p_high**0.25:.1e} S/cm")
print(f"Electron conductivity at low p: "
      f"{sigma_electron_1atm*p_low**-0.25:.1e} S/cm")
print(f"Loss by electronic leakage, integral: {loss_leak*1e3:.4f} mV")
print(f"Loss by electronic leakage, transport: {loss_transport*1e3:.4f} mV")
print(f"Second virial coefficient (rough input): {virial*1e6:.0f} cm3/mol")
print(f"Shift by non-ideality of pure oxygen: {shift_gas*1e3:.5f} mV")
print(f"Shift by 1 K error of common temperature, fixed pressures: {shift_common_T*1e3:.2f} mV")
print(f"Thermal voltage (rough input): {thermal_voltage*1e3:.1f} mV/K")
print(f"Shift by 1 K error at the air electrode alone: {shift_difference_T*1e3:.1f} mV")
print(f"Share of hydrogen burnt by leak (input): {burnt*100:.0f} %")
print(f"Oxygen pressure after the leak: {p_after:.3e} atm")
print(f"Voltage drop by the leak: {shift_burn*1e3:.2f} mV")
print(f"Sum of the five estimated shifts: {total_shift*1e3:.2f} mV")
print(f"Voltage range with that sum, if the low pressure is set exactly: {E_ionic-total_shift:.4f} to "
      f"{E_ionic+total_shift:.4f} V")
print("all tests passed")
```

Running it gives:

```
Temperature: 1000 K
High oxygen pressure: 0.21 atm
Low oxygen pressure: 1e-20 atm
Gas constant R: 8.31446 J/(mol K)
Faraday constant F: 96485.33 C/mol
RT/4F: 21.5433 mV
Pressure ratio: 2.10e+19 (no unit)
ln 2.1: 0.7419 (no unit)
19 ln 10: 43.7491 (no unit)
ln of pressure ratio: 44.4911 (no unit)
Ionic cell voltage: 0.9585 V
Same from many-particle free energy: 0.9585 V
Free-energy difference per mole O2: 369.9 kJ/mol
Voltage per decade of pressure: 49.61 mV
Ideal-gas density at low pressure: 0.073 molecules/cm3
Steam reaction free energy (rough input): -193 kJ/mol
Steam-to-hydrogen ratio of the buffer: 1.21 (no unit)
Mixed conductor, p_half (model input): 1e-18 atm
Mixed conductor voltage, closed form: 0.8356 V
Mixed conductor voltage, transport: 0.8356 V
Mixed conductor loss: 122.9 mV
Zirconia ionic conductivity (rough input): 0.02 S/cm
Hole conductivity at 1 atm (rough input): 1e-06 S/cm
Electron conductivity at 1 atm (rough input): 4e-13 S/cm
Hole conductivity at high p: 6.8e-07 S/cm
Electron conductivity at low p: 4.0e-08 S/cm
Loss by electronic leakage, integral: 0.0031 mV
Loss by electronic leakage, transport: 0.0031 mV
Second virial coefficient (rough input): 15 cm3/mol
Shift by non-ideality of pure oxygen: 0.00083 mV
Shift by 1 K error of common temperature, fixed pressures: 0.96 mV
Thermal voltage (rough input): 0.5 mV/K
Shift by 1 K error at the air electrode alone: 0.5 mV
Share of hydrogen burnt by leak (input): 1 %
Oxygen pressure after the leak: 1.037e-20 atm
Voltage drop by the leak: 0.79 mV
Sum of the five estimated shifts: 2.25 mV
Voltage range with that sum, if the low pressure is set exactly: 0.9562 to 0.9607 V
all tests passed
```
